# Bloch-state matrix elements of exp(iq·r): selection rule and form factors: a numerical check

```python
"""
Result under test: for Bloch states psi_nk = N^(-1/2) exp(ik.r) u_nk
  and q on the grid of allowed wavevectors,
  <n'k'|exp(iq.r)|nk> = 0 unless k + q - k' = G (a reciprocal vector), and then
  it equals F = integral over one cell of conj(u_n'k') exp(iG.r) u_nk.
G = 0 is a normal process, G != 0 an umklapp process.
Symbols: N cells on a ring, a lattice constant, b = 2 pi/a,
  j, q_index: wavevectors in units of b/N; G: integer multiple of b;
  V(x) = 2 V1 cos(b x). Lengths inside the functions are in units of a.
"""
import numpy as np
from scipy.constants import hbar, m_e, e

N = 12
a_nm = 0.40
V1 = 0.50
q_index = 3
b = 2 * np.pi / a_nm
E_b = hbar**2 * (b * 1e9)**2 / (2 * m_e * e)     # free energy at k = b, eV
M = 10
waves = np.arange(-M, M + 1)


def bloch(j, v):
    """Energies (eV) and plane-wave coefficients of u, one column per band."""
    h = np.diag(E_b * (j / N + waves)**2)
    h = h + v * (np.eye(2 * M + 1, k=1) + np.eye(2 * M + 1, k=-1))
    energy, c = np.linalg.eigh(h)
    return energy, c * np.where(c[M] < 0, -1, 1)


def cell_factor(j, jp, G, v):
    """Cell integrals F[n', n] by quadrature over one cell."""
    x = np.arange(64) / 64
    basis = np.exp(2j * np.pi * np.outer(x, waves))
    u, up = basis @ bloch(j, v)[1], basis @ bloch(jp, v)[1]
    return (up.conj().T * np.exp(2j * np.pi * G * x)) @ u / 64


def fold(t):
    """Fold index t into -N/2 < j <= N/2; return folded index and G."""
    G = -((N // 2 - t) // N)
    return t - N * G, G


# Whole ring on a real-space grid: the eigenstates are found without Bloch's
# theorem; ring_strength then picks out levels by their Bloch energies.
per_cell = 24
P = N * per_cell
x_ring = np.arange(P) / per_cell
freq = np.fft.fftfreq(P, 1 / P) / N
kinetic = np.fft.ifft(E_b * freq[:, None]**2 * np.fft.fft(np.eye(P), axis=0),
                      axis=0).real
H_ring = kinetic + np.diag(2 * V1 * np.cos(2 * np.pi * x_ring))
E_ring, psi_ring = np.linalg.eigh((H_ring + H_ring.T) / 2)
exp_iqx = np.exp(2j * np.pi * q_index * x_ring / N)


def ring_strength(j, jp, n_final=0):
    """Sum of |<f|exp(iqx)|i>|^2 over the two (possibly degenerate) levels."""
    groups = []
    for index, band in ((j, 0), (jp, n_final)):
        level = bloch(index, V1)[0][band]
        found = np.abs(E_ring - level) < 1e-6
        assert found.sum() == (1 if abs(index) in (0, N // 2) else 2)
        groups.append(psi_ring[:, found])
    element = groups[1].T @ (exp_iqx[:, None] * groups[0])
    return np.sum(np.abs(element)**2)


def members(j):
    return {j, -j} if j < N // 2 else {j}


largest_forbidden, largest_error = 0.0, 0.0
for j in range(N // 2 + 1):
    for jp in range(N // 2 + 1):
        expected, allowed = 0.0, False
        for s in members(j):
            for sp in members(jp):
                if (s + q_index - sp) % N == 0:
                    allowed = True
                    G = (s + q_index - sp) // N
                    expected += abs(cell_factor(s, sp, G, V1)[0, 0])**2
        direct = ring_strength(j, jp)
        largest_error = max(largest_error, abs(direct - expected))
        if not allowed:
            largest_forbidden = max(largest_forbidden, direct)
assert largest_error < 1e-8
assert largest_forbidden < 1e-12

print(f"cells N = {N}, a = {a_nm:.2f} nm, V1 = {V1:.2f} eV")
print(f"b = 2 pi/a = {b:.4f} 1/nm; free energy at b = {E_b:.4f} eV")
print(f"q index {q_index}: q = {q_index * b / N:.4f} 1/nm")
for j in (1, 4, -5):
    energy, c = bloch(j, V1)
    print(f"j = {j}: k = {j * b / N:.4f} 1/nm, band-1 energy = {energy[0]:.4f} eV")
    print("  u coefficients m=-2..2:",
          " ".join(f"{value:.5f}" for value in c[M - 2:M + 3, 0]))

for name, j in (("normal", 1), ("umklapp", 4)):
    jp, G = fold(j + q_index)
    assert (G == 0) == (name == "normal")
    F = cell_factor(j, jp, G, V1)
    c, cp = bloch(j, V1)[1][:, 0], bloch(jp, V1)[1][:, 0]
    by_coefficients = np.sum(cp[G:] * c[:len(c) - G])
    assert abs(by_coefficients - F[0, 0]) < 1e-10
    strengths = np.abs(F[:, 0])**2
    assert abs(strengths.sum() - 1) < 1e-10
    for n in range(2):
        assert abs(ring_strength(j, jp, n) - strengths[n]) < 1e-8
    print(f"{name}: j = {j} -> {jp}, G = {G} b, F(1,1) = {F[0, 0].real:.5f}")
    print("  |F|^2 from band 1 to bands 1,2,3:",
          " ".join(f"{s:.5f}" for s in strengths[:3]))
    print(f"  sum over all bands = {strengths.sum():.6f}")
    print(f"  whole-ring |element|^2, band 1 to 1 = {ring_strength(j, jp):.5f}")

# Same umklapp element with the final u taken outside the first zone.
F_umklapp = cell_factor(4, -5, 1, V1)[0, 0]
F_extended = cell_factor(4, 7, 0, V1)[0, 0]
F_no_phase = cell_factor(4, -5, 0, V1)[0, 0]
assert abs(abs(F_extended) - abs(F_umklapp)) < 1e-9
assert abs(abs(F_no_phase) - abs(F_umklapp)) > 0.1
print(f"umklapp |F| with u at j = 7, no phase factor = {abs(F_extended):.5f}")
print(f"wrong |F|: u at j = -5, phase factor dropped = {abs(F_no_phase):.5f}")

# At q = 0 the diagonal k is allowed, but different bands are orthogonal.
assert np.allclose(cell_factor(4, 4, 0, V1), np.eye(2 * M + 1), atol=1e-10)

# Weak potential: first-order estimate of the in-band umklapp factor.


def first_order(v):
    k, kp = 4 / N, -5 / N
    return (v / (E_b * (kp**2 - (kp + 1)**2))
            + v / (E_b * (k**2 - (k - 1)**2)))


weak = 0.005
F_weak = cell_factor(4, -5, 1, weak)[0, 0].real
assert abs(F_weak / first_order(weak) - 1) < 1e-4
assert abs(cell_factor(4, -5, 1, 0.0)[0, 0]) < 1e-12
print(f"V1 = {weak:.3f} eV: umklapp F = {F_weak:.7f}, "
      f"first order = {first_order(weak):.7f}")
print(f"V1 = {V1:.2f} eV: umklapp F = {F_umklapp.real:.5f}, "
      f"first order = {first_order(V1):.5f}")

# A q between grid values: integrate over every cell of the ring directly.
# The element and the cell integral now depend on where the ring is cut;
# here the cut is at x = 0 and the cell is 0 <= x < a.
q_off = 3.5
nodes, weights = np.polynomial.legendre.leggauss(48)
nodes, weights = (nodes + 1) / 2, weights / 2
x_all = (np.arange(N)[:, None] + nodes).ravel()
w_all = np.tile(weights, N)


def psi(j, x):
    return np.exp(2j * np.pi * np.outer(x, waves + j / N)) @ bloch(j, V1)[1][:, 0]


direct_off = np.sum(w_all * psi(4, x_all).conj()
                    * np.exp(2j * np.pi * q_off * x_all / N) * psi(1, x_all)) / N
delta = (1 + q_off - 4) / N
lattice_factor = abs(np.sin(np.pi * N * delta) / (N * np.sin(np.pi * delta)))
periodic_part = np.exp(2j * np.pi * np.outer(nodes, waves))
u1 = periodic_part @ bloch(1, V1)[1][:, 0]
u4 = periodic_part @ bloch(4, V1)[1][:, 0]
cell_off = abs(np.sum(weights * u4.conj() * u1
                      * np.exp(2j * np.pi * delta * nodes)))
assert abs(abs(direct_off) - lattice_factor * cell_off) < 1e-10
print(f"off-grid q index {q_off}, j = 1 -> 4: |element| = {abs(direct_off):.5f}")
print(f"  lattice factor = {lattice_factor:.5f}, cell integral = {cell_off:.5f}")

# Oblique two-dimensional crystal without inversion symmetry (model units).
cells = np.array([4, 3])
q2 = np.array([1, 1])
direct_lattice = np.array([[1.0, 0.0], [0.3, 1.1]])
reciprocal = 2 * np.pi * np.linalg.inv(direct_lattice).T
waves2 = np.array([(m, n) for m in range(-3, 4) for n in range(-3, 4)])
potential = {(1, 0): 3.0, (0, 1): 2.0 * np.exp(0.7j), (1, 1): 1.5 * np.exp(-1.1j)}
potential.update({(-g[0], -g[1]): np.conj(v) for g, v in list(potential.items())})
V2 = np.array([[potential.get((int(p[0] - r[0]), int(p[1] - r[1])), 0)
                for r in waves2] for p in waves2])


def grid(n1, n2):
    return np.array([(s, t) for s in range(n1) for t in range(n2)]) / 12


crystal, one_cell = grid(12 * cells[0], 12 * cells[1]), grid(12, 12)
labels = [np.array((s, t)) for s in range(-1, 3) for t in range(-1, 2)]
states, periodic = [], []
for label in labels:
    k_vectors = (waves2 + label / cells) @ reciprocal
    h = np.diag(np.sum(k_vectors**2, axis=1) / 2) + V2
    c = np.linalg.eigh(h)[1][:, :2]
    states.append(np.exp(2j * np.pi * crystal @ (waves2 + label / cells).T) @ c)
    periodic.append(np.exp(2j * np.pi * one_cell @ waves2.T) @ c)
phase = np.exp(2j * np.pi * crystal @ (q2 / cells))
counts = {"normal": 0, "umklapp": 0, "forbidden": 0}
worst = 0.0
for i, label in enumerate(labels):
    for f, final in enumerate(labels):
        direct = (states[f].conj().T * phase) @ states[i] / len(crystal)
        shift = label + q2 - final
        if np.all(shift % cells == 0):
            G = shift // cells
            factor = np.exp(2j * np.pi * one_cell @ G)
            formula = (periodic[f].conj().T * factor) @ periodic[i] / len(one_cell)
            counts["umklapp" if np.any(G) else "normal"] += 1
        else:
            formula = np.zeros((2, 2))
            counts["forbidden"] += 1
        worst = max(worst, np.max(np.abs(direct - formula)))
assert worst < 1e-11
assert counts["normal"] > 0 and counts["umklapp"] > 0
print(f"2D oblique crystal, {cells[0]} x {cells[1]} cells, parallelogram zone, pairs (k,k'):",
      ", ".join(f"{key} {value}" for key, value in counts.items()))
print(f"2D largest |direct - formula| = {worst:.1e}")
print(f"ring: largest forbidden strength = {largest_forbidden:.1e}")
print(f"ring: largest |direct - formula| strength = {largest_error:.1e}")
print("verified")
```

Output:

```
cells N = 12, a = 0.40 nm, V1 = 0.50 eV
b = 2 pi/a = 15.7080 1/nm; free energy at b = 9.4008 eV
q index 3: q = 3.9270 1/nm
j = 1: k = 1.3090 1/nm, band-1 energy = 0.0109 eV
  u coefficients m=-2..2: 0.00092 -0.06325 0.99697 -0.04525 0.00055
j = 4: k = 5.2360 1/nm, band-1 energy = 0.9510 eV
  u coefficients m=-2..2: 0.00305 -0.15349 0.98765 -0.03134 0.00031
j = -5: k = -6.5450 1/nm, band-1 energy = 1.4720 eV
  u coefficients m=-2..2: 0.00026 -0.02759 0.95967 -0.27969 0.00633
normal: j = 1 -> 4, G = 0 b, F(1,1) = 0.99579
  |F|^2 from band 1 to bands 1,2,3: 0.99159 0.00823 0.00018
  sum over all bands = 1.000000
  whole-ring |element|^2, band 1 to 1 = 0.99159
umklapp: j = 4 -> -5, G = 1 b, F(1,1) = -0.42383
  |F|^2 from band 1 to bands 1,2,3: 0.17963 0.82032 0.00000
  sum over all bands = 1.000000
  whole-ring |element|^2, band 1 to 1 = 0.17963
umklapp |F| with u at j = 7, no phase factor = 0.42383
wrong |F|: u at j = -5, phase factor dropped = 0.96082
V1 = 0.005 eV: umklapp F = -0.0047868, first order = -0.0047869
V1 = 0.50 eV: umklapp F = -0.42383, first order = -0.47869
off-grid q index 3.5, j = 1 -> 4: |element| = 0.63159
  lattice factor = 0.63844, cell integral = 0.98926
2D oblique crystal, 4 x 3 cells, parallelogram zone, pairs (k,k'): normal 6, umklapp 6, forbidden 132
2D largest |direct - formula| = 1.1e-15
ring: largest forbidden strength = 2.9e-24
ring: largest |direct - formula| strength = 6.8e-14
verified
```
